# Finding a band-offset ratio from parabolic and square quantum wells

## Problem

An Al$_x$Ga$_{1-x}$As well of width $L=50$ nm is graded so that its band gap rises quadratically from the centre to the edges, by $\Delta E_g=0.374$ eV in all. A fraction $Q$ of the rise appears in the conduction band and $1-Q$ in the valence band. Let $T_{nm}$ be the energy of the optical line joining electron level $n$ to heavy-hole level $m$, both counted from zero. Three lines are given:

$$T_{00}=1538.5,\qquad T_{20}=1595.5,\qquad T_{22}=1616.5\ \text{meV}.$$

The masses along the growth axis are $m_e=0.067\,m_0$ and $m_h=0.34\,m_0$.

1. Find $Q$.
2. Show why the same three lines of a square well usually fix $Q$ much less well, and find the condition for this.

Assume constant masses, heavy holes uncoupled from light holes, and no electron–hole attraction. Hole energies are counted as positive going down into the valence band, so both carriers sit in an upright well. The edge depths are

$$V_e=Q\,\Delta E_g,\qquad V_h=(1-Q)\,\Delta E_g .$$

## First estimate by scaling

A line energy is the central gap plus an electron and a hole energy. Differences of lines that share one level therefore isolate one carrier:

$$D_e=T_{20}-T_{00}=57.0\ \text{meV},\qquad D_h=T_{22}-T_{20}=21.0\ \text{meV}.$$

**Parabolic well.** A state of extent $a$ has kinetic energy of order $\hbar^2/ma^2$ and potential energy of order $V(a/L)^2$. Equating them gives $a^2\sim\hbar L/\sqrt{mV}$, hence

$$E\sim\frac{\hbar}{L}\sqrt{\frac{V}{m}} .$$

Measured in units of $a$, electron and hole obey the same equation. The unknown prefactor is thus the same for both and cancels:

$$\frac{D_e}{D_h}=\sqrt{\frac{Q}{1-Q}\,\frac{m_h}{m_e}}
\quad\Rightarrow\quad
\frac{Q}{1-Q}=\frac{m_e}{m_h}\left(\frac{D_e}{D_h}\right)^2 .$$

With the numbers,

$$\frac{Q}{1-Q}=\frac{0.067}{0.34}\left(\frac{57.0}{21.0}\right)^2=1.452,
\qquad Q=\frac{1.452}{2.452}=0.592 .$$

Neither $L$ nor $\Delta E_g$ was needed.

**Square well.** Here the width alone sets the extent, so $E\sim\hbar^2/mL^2$, and the depth drops out at leading order. It returns through the tails. Well below the rim, each tail lengthens the well by about $1/k_0$, where $k_0=\sqrt{2mV}/\hbar$. Then $E\propto(L+2/k_0)^{-2}$. Since $d(1/k_0)/d\ln V=-1/(2k_0)$,

$$s\equiv\frac{d\ln E}{d\ln V}\approx\frac{2/k_0}{L+2/k_0}=\frac{2}{k_0L+2}.$$

The parabola has $s=1/2$, because $E\propto\sqrt V$. A deep, wide square well has a much smaller $s$, while its energy still depends strongly on mass and width.

## Exact solution

**Parabolic levels.** The electron potential is $V_e(2z/L)^2$. Setting it equal to $\tfrac12m\omega^2z^2$ gives $\omega^2=8V/(mL^2)$ for either carrier, so

$$\hbar\omega=\frac{2\hbar}{L}\sqrt{\frac{2V}{m}},\qquad E_n=(n+\tfrac12)\hbar\omega .$$

This holds for levels far enough below the rim that the cut-off of the parabola does not matter. Thus $D=2\hbar\omega$, and the spacings are $28.5$ meV for electrons and $10.5$ meV for holes.

The line $T_{20}$ is essential. Lines with $n=m$ contain only the sum $\hbar\omega_e+\hbar\omega_h$, which is proportional to $1/L$; if the width is free, they cannot fix $Q$.

The line is allowed by parity, and its strength follows from the overlap of the envelopes. With $\beta=m\omega/\hbar$, the functions are

$$\phi_0\propto e^{-\beta z^2/2},\qquad \phi_2=\frac{2\beta z^2-1}{\sqrt2}\,\phi_0 .$$

The product of the two ground states is a Gaussian with $\langle z^2\rangle=1/(\beta_e+\beta_h)$. Averaging the polynomial over it gives

$$\frac{|\langle 2_e|0_h\rangle|^2}{|\langle 0_e|0_h\rangle|^2}
=\frac12\left(\frac{2\beta_e}{\beta_e+\beta_h}-1\right)^2
=\frac12\left(\frac{\beta_e-\beta_h}{\beta_e+\beta_h}\right)^2=0.046 .$$

The line would vanish if $\beta_e=\beta_h$, that is, if $m_eQ=m_h(1-Q)$.

**A closure check.** Solving the frequency formula for the depth gives $V=m(\hbar\omega)^2L^2/(8\hbar^2)$. The spacings then imply $V_e=0.223$ eV and $V_h=0.154$ eV. Their sum, $0.377$ eV, lies within 1 % of the stated gap rise. This compares masses, width and gap rise together, which the ratio alone cannot do.

**Square levels.** Take a flat bottom, barriers of height $V$ and the same mass throughout. Inside, $\psi=\cos(kz-n\pi/2)$; outside, it decays as $e^{-\kappa|z|}$, with $k^2+\kappa^2=k_0^2$. Matching $-\psi'/\psi$ at $z=L/2$ gives

$$k\tan\theta=\kappa,\qquad \theta=\frac{kL}{2}-\frac{n\pi}{2},\qquad 0<\theta<\frac{\pi}{2}.$$

The range of $\theta$ follows from the positive tangent and the $n$ nodes. Since $\cos\theta=k/k_0$, we have $\theta=\pi/2-\arcsin(k/k_0)$, and

$$kL+2\arcsin\frac{k}{k_0}=(n+1)\pi .$$

Now vary $k_0$ at fixed $L$ and $m$. The derivative of $\arcsin u$ is $1/\sqrt{1-u^2}$, here $k_0/\kappa$, and $d(k/k_0)=(k/k_0)(d\ln k-d\ln k_0)$. Therefore

$$kL\,d\ln k+\frac{2k}{\kappa}\left(d\ln k-d\ln k_0\right)=0 .$$

Because $E\propto k^2$ and $k_0\propto\sqrt V$, the factors 2 and 1/2 cancel, leaving

$$s=\frac{d\ln E}{d\ln V}=\frac{d\ln k}{d\ln k_0}=\frac{2}{\kappa L+2}.$$

A square-well level is less sensitive to its depth than a parabolic level when $\kappa L>2$, and far less when $\kappa L\gg2$. Near the rim $\kappa\to0$ and the conclusion reverses.

**From sensitivity to error in $Q$.** For both shapes, dimensional analysis gives $E=(\hbar^2/mL^2)\,f(mVL^2/\hbar^2)$. The logarithmic slope of $f$ is $s$, so

$$\frac{\partial\ln E}{\partial\ln L}=-2(1-s),\qquad
\frac{\partial\ln E}{\partial\ln m}=-(1-s).$$

The same laws hold for $D=E_2-E_0$ if $s$ is replaced by $(E_2s_2-E_0s_0)/(E_2-E_0)$, since $dD=dE_2-dE_0$. Call these values $s_e$ and $s_h$. At fixed $\Delta E_g$, $d\ln V_e=dQ/Q$ and $d\ln V_h=-dQ/(1-Q)$, so

$$d\ln D_e=\frac{s_e}{Q}dQ-(1-s_e)(2\,d\ln L+d\ln m_e),$$
$$d\ln D_h=-\frac{s_h}{1-Q}dQ-(1-s_h)(2\,d\ln L+d\ln m_h).$$

Multiply the first by $1-s_h$, the second by $1-s_e$, and subtract. The unknown width drops out:

$$G\,dQ=(1-s_h)\,d\ln D_e-(1-s_e)\,d\ln D_h+(1-s_e)(1-s_h)\,d\ln\frac{m_e}{m_h},$$
$$G=\frac{s_e(1-s_h)}{Q}+\frac{s_h(1-s_e)}{1-Q}.$$

As both $s$ values become small, $G$ vanishes but the error terms on the right do not. This is why a deep, wide square well fixes $Q$ poorly. In the limit $L\to\infty$ its spacing ratio tends to $m_h/m_e$, whatever $Q$ is.

For the parabola $G=1/[4Q(1-Q)]=1.035$, and a hole-mass error gives $|dQ/d\ln m_h|=Q(1-Q)=0.242$.

**The two wells in numbers.** Compare a square well of 20 nm with the same $Q$, masses and $\Delta E_g$. This width gives a similar hole difference: $D_h=18.7$ meV, with $D_e=81.2$ meV. Its sensitivities are $s_e=0.177$ and $s_h=0.085$, so $G=0.445$.

Let each line carry an independent error $\sigma=0.3$ meV. The line $T_{20}$ enters both differences with opposite signs, which gives

$$\sigma_Q=\frac{\sigma}{G}\sqrt{a^2+b^2+(a+b)^2},\qquad
a=\frac{1-s_h}{D_e},\quad b=\frac{1-s_e}{D_h}.$$

For the parabola $a=0.5/57.0$ and $b=0.5/21.0$ per meV, and $\sigma_Q=0.012$. For the square well $\sigma_Q=0.048$, four times larger.

The mass matters more. If the assumed hole mass is raised by 10 %, the parabolic lines give $Q=0.569$ instead of $0.592$, while the square-well lines give $0.449$. The second shift is six times the first.

One can also ask what it takes to reproduce both line differences with $Q=0.85$, leaving $L$ and $m_h$ free. The square well needs $m_h=0.278\,m_0$ and a width of 20.7 nm, both modest changes. The parabola needs $m_h=0.087\,m_0$ and 59.7 nm. That mass is close to the light-hole mass of GaAs, roughly $0.09\,m_0$, so the hole ladder must be identified correctly; a known width of 50 nm would expose the error.

The square well has a further handicap. In the deep limit its electron and hole envelopes coincide, so $T_{20}$ vanishes by orthogonality. At 20 nm its relative strength is 0.0035, against 0.046 for the parabola.

## Comparison of estimate and exact solution

For the parabola, scaling already gave the exact ratio; the full solution added the prefactor and hence the closure check.

For the square well, the estimate replaced $\kappa$ by $k_0$. To see the cost, evaluate $k_0=\sqrt{2mV}/\hbar$ with $\hbar^2/m_0=0.0762$ eV nm$^2$. The model depths $Q\,\Delta E_g=0.2215$ eV and $(1-Q)\,\Delta E_g=0.1525$ eV give $k_0\approx0.62$ nm$^{-1}$ for electrons and $1.17$ nm$^{-1}$ for holes. The electron sensitivities are then:

| Square width | Estimate of $s_e$ | Exact $s_e$ | Exact $\lvert dQ/d\ln m_h\rvert$ |
|---|---|---|---|
| 11 nm | 0.23 | 0.63 | 0.295 |
| 20 nm | 0.14 | 0.18 | 1.69 |
| 50 nm | 0.06 | 0.06 | 5.0 |

The estimate is good in the wide well and fails at 11 nm. There the upper electron level has $\kappa L=1.45$, below the value 2 at which a single level is as sensitive to its depth as in the parabola, and the mass error is amplified little more than in the parabola (0.242). The line error is even smaller than in the parabola, $\sigma_Q=0.004$ for the same $\sigma$, because the level differences are larger; it reaches the parabola's value between 13 and 14 nm, where $\kappa L\approx4$. The price of so narrow a well is a level that lives largely on the barrier's properties, where a constant mass is least justified.

**The real case.** The masses and gap rise are rough values for GaAs/AlGaAs with an aluminium fraction near 0.3 at the edges. The lines were chosen for the exercise, so the closeness of $Q=0.59$ to the usual range, roughly 0.6 to 0.65, is no evidence about the material. Lines this close are best resolved at a few kelvin, where thermal broadening is small. They must then be sought in absorption or excitation spectra, since in thermal emission the upper levels would be empty. The weak line $T_{20}$ is the hard one to assign. In the same model $T_{13}$ lies 3 meV above it with relative strength 0.13, and the line from electron level 1 to light-hole level 1 lies about 3 meV below it with strength near 0.35. The electron–hole attraction weakens $T_{20}$ further, because the broad electron level widens the hole envelope towards $\beta_h=\beta_e$.

Two neglected effects are estimated to shift the inferred $Q$ by amounts comparable to the line error or larger. An electron mass that grows with energy and with the local gap, in a two-band model, lowers it by 0.015. Exciton binding, from a simple variational estimate, is 6.4 meV for $T_{00}$ but 4.3 meV for $T_{20}$; this enlarges the apparent $D_e$ and raises $Q$ by 0.016. That estimate keeps each carrier in its own level. A trial function that also depends on the carriers' separation along the growth axis gives about 0.025, but it is no bound for the excited lines; an expansion in many electron and hole levels, which lets the attraction mix them, gives about 0.019. Only the order of size, 0.015 to 0.025, is meaningful. The near cancellation of the two effects should therefore not be relied on. A hole mass rising to $0.38\,m_0$ at the edge, or a 5 % quartic error in the grading, shifts $Q$ by less than 0.002. Within these limits the lines support $Q\approx0.59$ with an uncertainty of a few hundredths, provided $T_{20}$ is correctly assigned and the ratio $m_e/m_h$, the only combination of masses in the formula, is known to about 10 %; a hole mass of $0.45\,m_0$ would give $Q=0.52$. Further digits in the numerical output below serve to check the algebra and say nothing more about the material.

## Table of computed values

```
masses m_e, m_h (free mass): 0.067, 0.34
parabolic width: 50 nm; gap rise: 0.374 eV
lines T00, T20, T22: 1538.5, 1595.5, 1616.5 meV
D_e, D_h: 57.0, 21.0 meV
spacings electron, hole: 28.50, 10.50 meV
spacing ratio: 2.7143; offset ratio Q/(1-Q): 1.452
inferred Q: 0.5921
edge depths from spacings e, h: 0.2232, 0.1537 eV
closure sum: 0.3769 eV
Q from electron spacing, width and gap rise: 0.5967
gap implied by lines: 1519.0 meV
T20/T00 strength, parabolic: 0.0459
T20/T00 strength, 20 nm square: 0.00349
model depths at inferred Q e, h: 0.2215, 0.1525 eV
20 nm square D_e, D_h: 81.21, 18.68 meV
20 nm square s_e, s_h: 0.1772, 0.0851 (parabolic 1/2)
constraint G parabolic, square: 1.035, 0.445
error per line: 0.3 meV
Q error from lines, parabolic: 0.0120
Q error from lines, 20 nm square: 0.0482
line-error ratio square/parabolic: 4.03
Q if m_h is 10 % larger, parabolic: 0.5689
Q if m_h is 10 % larger, square: 0.4487
mass-shift ratio square/parabolic: 6.18
to imitate Q = 0.85: m_h parabolic 0.0871, square 0.2780
widths then: parabolic 59.67, square 20.67 nm
|dQ/dln m_h| parabolic: 0.242
square 11 nm: kappa*L(e2) 1.45, s_e 0.631, s_h 0.171, |dQ/dln m_h| 0.295
square 20 nm: kappa*L(e2) 9.56, s_e 0.177, s_h 0.085, |dQ/dln m_h| 1.690
square 50 nm: kappa*L(e2) 29.92, s_e 0.063, s_h 0.034, |dQ/dln m_h| 5.035
gap for two-band mass: 1.519 eV
two-band D_e: 55.04 meV (ideal 56.78 meV)
Q shift, two-band electron mass: -0.0151
Q shift, hole mass 0.38 at edge: +0.0014
Q shift, 5 % quartic grading: +0.0017
exciton inputs: eps_r 12.9, in-plane m_h 0.11
exciton binding 00, 20, 22: 6.36, 4.34, 4.31 meV
Q shift, exciton binding: +0.0163
sum of the four Q shifts: +0.0043
kT at 300 K, 5 K: 25.85, 0.43 meV
```
